# The Cooper–Zare Formula for Photoelectrons from a Closed Subshell: test program

```python
# Cooper-Zare asymmetry parameter of a closed subshell nl, linearly polarized light:
#   beta = [l(l-1)Rm^2 + (l+1)(l+2)Rp^2 - 6l(l+1) Rm Rp cos(dp-dm)]
#          / ((2l+1)[l Rm^2 + (l+1) Rp^2]),   intensity ~ 1 + beta P2(cos theta)
# Rm, Rp: radial dipole integrals to the l-1 and l+1 continuum waves;
# dm, dp: their total phases (Coulomb + short range, without -L pi/2).
# Rydberg atomic units: -P'' + [L(L+1)/r^2 + V] P = E P, lengths in bohr, E = k^2.
# Example: 4d subshell of a free tin atom, Hartree-Fock-Slater with Latter tail.
from types import SimpleNamespace
from math import factorial
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, solve, inv
from scipy.special import roots_jacobi, eval_legendre, lpmv, loggamma

RY = const.value('Rydberg constant times hc in eV')
A0M = const.value('Bohr radius')
FINE = const.fine_structure


def cooper_zare(l, rm, rp, dm, dp):
    top = (l*(l-1)*rm**2 + (l+1)*(l+2)*rp**2
           - 6*l*(l+1)*rm*rp*np.cos(dp-dm))
    return top / ((2*l+1)*(l*rm**2 + (l+1)*rp**2))


def axis_intensities(l, rm, rp, dm, dp):
    """Intensities for polarization parallel / perpendicular to k; R may be complex."""
    wm, wp = rm*np.exp(1j*dm), rp*np.exp(1j*dp)
    par = abs((l+1)*wp - l*wm)**2 / (4*np.pi*(2*l+1))
    perp = l*(l+1)*abs(wp + wm)**2 / (8*np.pi*(2*l+1))
    return par, perp


def beta_from_axes(par, perp):
    return 2*(par-perp)/(par+2*perp)


# ---------- angular law against an explicit sum over m (axis = polarization) ----------
def theta_function(L, m, x):
    m = abs(m)
    if L < m:
        return 0*x
    norm = np.sqrt((2*L+1)/2*factorial(L-m)/factorial(L+m))
    return norm*lpmv(m, L, x)


def summed_intensity(l, rm, rp, dm, dp, cosines):
    x, w = np.polynomial.legendre.leggauss(20)
    total = np.zeros_like(cosines)
    for m in range(-l, l+1):
        amp = np.zeros_like(cosines, dtype=complex)
        for L, R, d in ((l-1, rm, dm), (l+1, rp, dp)):
            if L < abs(m):
                continue
            ang = np.sum(w*theta_function(L, m, x)*x*theta_function(l, m, x))
            amp += (-1j)**L*np.exp(1j*d)*R*ang*theta_function(L, m, cosines)
        total += abs(amp)**2/(2*np.pi)
    return total


rng = np.random.default_rng(4)
cosines = np.linspace(-1, 1, 13)
angular_error = 0.0
for l in range(5):
    for trial in range(4):
        rm, rp, dm, dp = rng.uniform(-2, 2, 4)
        if trial == 0 and l > 0:
            rp = 0.0
        explicit = summed_intensity(l, rm, rp, dm, dp, cosines)
        b = cooper_zare(l, rm, rp, dm, dp)
        law = ((l*rm**2+(l+1)*rp**2)/(12*np.pi)
               * (1+b*eval_legendre(2, cosines)))
        angular_error = max(angular_error, np.max(abs(explicit-law)))
        par, perp = axis_intensities(l, rm, rp, dm, dp)
        assert abs(par-explicit[-1]) < 1e-11 and abs(perp-explicit[6]) < 1e-11
        if trial == 0 and l > 0:
            ratio = explicit[-1]/explicit[6]
            limit = (l-1)/(2*l+1)
            assert abs(ratio-(1+limit)/(1-limit/2)) < 1e-10
        if l == 0:
            assert abs(explicit[6]) < 1e-12
assert angular_error < 1e-11


# ---------- radial solver: Legendre-Lobatto collocation on a mapped interval ----------
def make_grid(n, rmax, scale, r_sign):
    x = np.sort(roots_jacobi(n-1, 1, 1)[0])
    pn = eval_legendre(n, x)
    a = 2*scale/rmax
    r = scale*(1+x)/(1-x+a)
    dr = scale*(2+a)/(1-x+a)**2
    diff = x[:, None]-x[None, :]
    np.fill_diagonal(diff, 1.0)
    T = 2/diff**2
    np.fill_diagonal(T, n*(n+1)/(3*(1-x**2)))
    T = T/np.outer(dr, dr)
    s = np.sqrt(2*dr/(n*(n+1)))/pn        # vector component = s * P(r)
    return SimpleNamespace(r=r, T=T, s=s, w=s**2, R=rmax,
                           ref=int(np.searchsorted(r, r_sign)))


def bound_states(g, V, l, count):
    e, v = eigh(g.T+np.diag(l*(l+1)/g.r**2+V), subset_by_index=[0, count-1])
    P = v/g.s[:, None]
    return e, P*np.sign(P[g.ref])


def continuum(g, V, E, L):
    """Energy-normalized wave, total phase and Coulomb part of the phase."""
    r, k = g.r, np.sqrt(E)
    lift = (r/g.R)**(L+1)
    H = g.T+np.diag(L*(L+1)/r**2+V-E)
    P = solve(H, -(V-E)*lift*g.s)/g.s+lift
    far = r > 0.6*g.R
    eta, rho = -1/k, k*r[far]
    sigma = loggamma(L+1+1j*eta).imag
    term = np.ones_like(rho, dtype=complex)
    series = term.copy()
    for j in range(14):
        term = term*(L+1+1j*eta+j)*(-L+1j*eta+j)/((j+1)*2j*rho)
        series += term
    out = np.exp(1j*(rho-eta*np.log(2*rho)-L*np.pi/2+sigma))*series
    basis = np.column_stack([out.imag, out.real])
    coef = np.linalg.lstsq(basis, P[far], rcond=None)[0]
    amp = np.hypot(*coef)
    assert np.max(abs(basis@coef-P[far])) < 3e-4*amp
    sign = np.sign(P[g.ref])
    delta = sigma+np.arctan2(sign*coef[1], sign*coef[0])
    return sign*P/(amp*np.sqrt(np.pi*k)), delta, sigma


def channels(g, V, E, l, orbital):
    Pm, dm, sm = continuum(g, V, E, l-1)
    Pp, dp, sp = continuum(g, V, E, l+1)
    rm = np.sum(g.w*Pm*g.r*orbital)
    rp = np.sum(g.w*Pp*g.r*orbital)
    return SimpleNamespace(Pm=Pm, Pp=Pp, rm=rm, rp=rp, dm=dm, dp=dp, sm=sm, sp=sp,
                           beta=cooper_zare(l, rm, rp, dm, dp))


def hartree(g, n):
    """Potential energy of an electron in the radial density n(r)."""
    u = solve(g.T, 2*n/g.r*g.s)/g.s
    return u/g.r+2*np.sum(g.w*n)/g.R


# ---------- hydrogen: closed Coulomb wave, no partial waves ----------
def direct_coulomb(l, E):
    k = np.sqrt(E)
    nu, n = 1/k, l+1
    x, w = np.polynomial.legendre.leggauss(180)
    top = 90.0*n
    q, w = (x+1)*top/2, w*top/2
    F = np.array([complex(mp.hyp1f1(-1j*nu, 1, -1j*k*t)) for t in q])
    xi, et = q[:, None], q[None, :]
    r, z, rho2 = (xi+et)/2, (xi-et)/2, xi*et
    radial = np.sqrt((2/n)**(2*n+1)/factorial(2*n))*np.exp(-r/n)
    if l == 1:
        f0 = np.sqrt(3/(4*np.pi))*z
        f1 = np.sqrt(3/(4*np.pi))*rho2
    else:
        f0 = np.sqrt(5/(16*np.pi))*(3*z**2-r**2)
        f1 = np.sqrt(15/(4*np.pi))*rho2*z
    common = (w[:, None]*w[None, :]*(xi+et)/4*radial
              * np.exp(-1j*k*z)*F.conj()[:, None])
    norm = k/2/(2*np.pi)**3*2*np.pi*nu/(1-np.exp(-2*np.pi*nu))
    par = norm*abs(np.sum(common*2*np.pi*z*f0))**2
    perp = norm*abs(np.sum(common*np.pi*f1))**2
    return par, perp


gh = make_grid(200, 80.0, 10.0, 1.0)
density_1s = 4*gh.r**2*np.exp(-2*gh.r)
assert np.max(abs(hartree(gh, density_1s)
                  - 2*(1-(1+gh.r)*np.exp(-2*gh.r))/gh.r)) < 1e-6
hydrogen = []
for l, E in ((1, 0.5), (2, 0.4)):
    e, P = bound_states(gh, -2/gh.r, l, 1)
    assert abs(e[0]+1/(l+1)**2) < 1e-6
    c = channels(gh, -2/gh.r, E, l, P[:, 0])
    exact_axes = direct_coulomb(l, E)
    wave_axes = axis_intensities(l, c.rm, c.rp, c.dm, c.dp)
    assert np.allclose(exact_axes, wave_axes, rtol=1e-3, atol=1e-5*sum(exact_axes))
    b_direct = beta_from_axes(*exact_axes)
    b_nophase = cooper_zare(l, c.rm, c.rp, c.dm-c.sm, c.dp-c.sp)
    assert abs(b_direct-c.beta) < 1e-3
    assert abs(b_direct-b_nophase) > 0.05
    hydrogen.append((l, E, b_direct, c.beta, b_nophase))


# ---------- self-consistent tin atom ----------
def atom(g, Z, occupation, exchange, V):
    V = V.copy()
    for cycle in range(250):
        n = np.zeros_like(g.r)
        levels = {}
        for l, occ in occupation.items():
            levels[l] = bound_states(g, V, l, len(occ))
            n += levels[l][1]**2@np.array(occ, float)
        vx = -6*exchange*(3*n/(32*np.pi**2*g.r**2))**(1/3)
        raw = -2*Z/g.r+hartree(g, n)+vx
        new = np.minimum(raw, -2/g.r)
        change = np.max(abs(g.r*(new-V)))
        if change < 1e-5:
            break
        V += 0.3*(new-V)
    assert change < 1e-5
    return SimpleNamespace(V=V, levels=levels, n=n, vx=vx, inside=raw < -2/g.r,
                           cycles=cycle+1)


Z, l = 50, 2
g = make_grid(220, 25.0, 5.0, 0.05)
shells = {0: [2, 2, 2, 2, 2], 1: [6, 6, 6, 2], 2: [10, 10]}
guess = -2/g.r*(1+(Z-1)/(1+4.5*np.expm1(g.r/0.95)))
tin = atom(g, Z, shells, 1.0, guess)
e4d, P4d = tin.levels[2][0][1], tin.levels[2][1][:, 1]
wavelength = 13.5
photon_ev = const.h*const.c/(wavelength*1e-9)/const.e
omega = photon_ev/RY
E = omega+e4d
c = channels(g, tin.V, E, l, P4d)
par, perp = axis_intensities(l, c.rm, c.rp, c.dm, c.dp)
strength = l*c.rm**2+(l+1)*c.rp**2
to_mb = 4*np.pi**2*FINE*omega*A0M**2*1e22
sigma_mb = to_mb*2/3*strength

# length form against velocity form of the radial integrals
spline = CubicSpline(np.r_[0, g.r, g.R], np.r_[0, P4d, 0])
slope = spline(g.r, 1)
vel_m = -2/omega*np.sum(g.w*c.Pm*(slope+l*P4d/g.r))
vel_p = -2/omega*np.sum(g.w*c.Pp*(slope-(l+1)*P4d/g.r))
size = np.hypot(c.rm, c.rp)
assert abs(vel_m-c.rm) < 5e-3*size and abs(vel_p-c.rp) < 5e-3*size

# ---------- neglected effects ----------
# linear response of the 4d shell; an absorber makes the outgoing Green function
one = np.eye(len(g.r))
absorber = 5*np.clip((g.r-10)/(g.R-10), 0, 1)**2
X = np.zeros_like(one, dtype=complex)
for L, larger in ((1, 2), (3, 3)):
    H = g.T+np.diag(L*(L+1)/g.r**2+tin.V)
    Q = one.copy()
    if L == 1:                            # filled p shells are closed to 4d electrons
        filled = tin.levels[1][1][:, :3]*g.s[:, None]
        Q -= filled@filled.T
    green = (inv((e4d+omega)*one-H+1j*np.diag(absorber))
             + inv((e4d-omega)*one-H))
    X += 2*larger/3*(P4d/g.s)[:, None]*(Q@green)*(P4d*g.s)[None, :]
bare = -np.sum(g.w*g.r*(X@g.r)).imag/np.pi
assert abs(bare/(2/3*strength)-1) < 0.02
coulomb = (1/(g.r*g.s))[:, None]*inv(g.T+np.diag(2/g.r**2))*(6*g.s/g.r)[None, :]
local = np.zeros_like(g.r)
local[tin.inside] = tin.vx[tin.inside]/tin.n[tin.inside]
field = solve(one-(coulomb+np.diag(local))@X, g.r.astype(complex))
rm_c = np.sum(g.w*c.Pm*field*P4d)
rp_c = np.sum(g.w*c.Pp*field*P4d)
strength_c = l*abs(rm_c)**2+(l+1)*abs(rp_c)**2
absorbed = -np.sum(g.w*g.r*(X@field)).imag/np.pi
assert abs(absorbed/(2/3*strength_c)-1) < 0.03
beta_response = beta_from_axes(*axis_intensities(l, rm_c, rp_c, c.dm, c.dp))

ion = atom(g, Z, {0: shells[0], 1: shells[1], 2: [10, 9]}, 1.0, tin.V)
beta_hole = channels(g, ion.V, E, l, P4d).beta
weak = atom(g, Z, shells, 2/3, tin.V)
e_weak = weak.levels[2][0][1]
beta_weak = channels(g, weak.V, omega+e_weak, l, weak.levels[2][1][:, 1]).beta

charge = CubicSpline(g.r, g.r*tin.V)
force = (charge(g.r, 1)-tin.V)/g.r
splitting = (l+0.5)*0.5*FINE**2*np.sum(g.w*P4d**2*force/g.r)
beta_low = channels(g, tin.V, E-splitting/2, l, P4d).beta
beta_high = channels(g, tin.V, E+splitting/2, l, P4d).beta
mean_r = np.sum(g.w*g.r*P4d**2)
retardation = FINE*omega/2*mean_r
free_path, path = 0.6, 1.0                # nm, rough values for a resist
unscattered = np.exp(-path/free_path)

# ---------- output ----------
print(f"angular law, largest deviation from m-sum: {angular_error:.1e}")
for lh, Eh, bd, bf, bn in hydrogen:
    print(f"hydrogen {lh+1}{'spd'[lh]}, electron energy {Eh:.2f} Ry:")
    print(f"  beta direct {bd:.4f}, formula {bf:.4f}, no Coulomb phase {bn:.4f}")
print(f"tin: Z = {Z}, SCF cycles {tin.cycles}")
print(f"wavelength {wavelength} nm, photon energy {photon_ev:.2f} eV = {omega:.4f} Ry")
print(f"4d orbital energy {e4d:.4f} Ry = {e4d*RY:.2f} eV")
print(f"photoelectron energy {E:.4f} Ry = {E*RY:.2f} eV")
print(f"wave number k {np.sqrt(E):.4f} 1/bohr")
print(f"R to p wave {c.rm:.5f} bohr Ry^-1/2")
print(f"R to f wave {c.rp:.5f} bohr Ry^-1/2")
print(f"velocity-form R: p {vel_m:.5f}, f {vel_p:.5f} bohr Ry^-1/2")
print(f"Coulomb phases: p {c.sm:.4f}, f {c.sp:.4f} rad")
print(f"short-range phases: p {c.dm-c.sm:.4f}, f {c.dp-c.sp:.4f} rad")
print(f"total phases: p {c.dm:.4f}, f {c.dp:.4f} rad")
print(f"cos(delta_f - delta_p) {np.cos(c.dp-c.dm):.4f}")
print(f"numerator terms: p {2*c.rm**2:.5f}, f {12*c.rp**2:.5f} bohr^2/Ry")
print(f"  interference {-36*c.rm*c.rp*np.cos(c.dp-c.dm):.5f} bohr^2/Ry")
print(f"denominator {5*strength:.5f} bohr^2/Ry")
print(f"beta {c.beta:.4f}")
print(f"4d cross section {sigma_mb:.3f} Mb")
print(f"emission ratio parallel/perpendicular to polarization {par/perp:.3f}")
print(f"unpolarized light, ratio sideways/along beam {(par+perp)/(2*perp):.3f}")
print("scan: photon eV, R_p, R_f (bohr Ry^-1/2), cos, beta")
for ev in (50, 70, 90, 110, 130, 160, 200):
    q = channels(g, tin.V, ev/RY+e4d, l, P4d)
    print(f"  {ev:4d} {q.rm:9.5f} {q.rp:9.5f} {np.cos(q.dp-q.dm):8.4f} {q.beta:8.4f}")
print(f"4d-shell response: beta {beta_response:.4f}")
print(f"  cross section {to_mb*2/3*strength_c:.3f} Mb")
print(f"  golden-rule check ratio {bare/(2/3*strength):.5f}")
print(f"  flux check ratio {absorbed/(2/3*strength_c):.5f}")
print(f"continuum relaxed around 4d hole: beta {beta_hole:.4f}")
print(f"exchange factor 2/3: 4d energy {e_weak*RY:.2f} eV, beta {beta_weak:.4f}")
print(f"4d spin-orbit splitting {splitting*RY:.3f} eV")
print(f"  beta at energy -/+ half splitting {beta_low:.4f} / {beta_high:.4f}")
print(f"mean 4d radius {mean_r:.4f} bohr, photon momentum x radius {retardation:.4f}")
print(f"rough mean free path {free_path} nm, path {path} nm")
print(f"  unscattered fraction {unscattered:.3f}")
print(f"  beta if scattered part is isotropic {unscattered*c.beta:.3f}")
print("all good")
```

It prints:

```
angular law, largest deviation from m-sum: 3.9e-14
hydrogen 2p, electron energy 0.50 Ry:
  beta direct 0.9412, formula 0.9412, no Coulomb phase 0.2757
hydrogen 3d, electron energy 0.40 Ry:
  beta direct 0.5724, formula 0.5724, no Coulomb phase 0.2658
tin: Z = 50, SCF cycles 32
wavelength 13.5 nm, photon energy 91.84 eV = 6.7501 Ry
4d orbital energy -2.5297 Ry = -34.42 eV
photoelectron energy 4.2205 Ry = 57.42 eV
wave number k 2.0544 1/bohr
R to p wave 0.08927 bohr Ry^-1/2
R to f wave -0.17303 bohr Ry^-1/2
velocity-form R: p 0.08927, f -0.17303 bohr Ry^-1/2
Coulomb phases: p -0.2134, f -0.6130 rad
short-range phases: p 2.5433, f 2.5473 rad
total phases: p 2.3300, f 1.9343 rad
cos(delta_f - delta_p) 0.9227
numerator terms: p 0.01594, f 0.35925 bohr^2/Ry
  interference 0.51306 bohr^2/Ry
denominator 0.52875 bohr^2/Ry
beta 1.6799
4d cross section 3.839 Mb
emission ratio parallel/perpendicular to polarization 16.745
unpolarized light, ratio sideways/along beam 8.872
scan: photon eV, R_p, R_f (bohr Ry^-1/2), cos, beta
    50   0.20557  -0.76465  -0.9963   0.1591
    70   0.13071  -0.52569   0.2398   0.9137
    90   0.09184  -0.19092   0.9004   1.6204
   110   0.06942  -0.05770   0.9994   1.9740
   130   0.05498   0.00070   0.9320   0.1575
   160   0.04085   0.03599   0.7432  -0.5663
   200   0.02948   0.04870   0.4660   0.1382
4d-shell response: beta 1.0037
  cross section 20.383 Mb
  golden-rule check ratio 1.00023
  flux check ratio 1.00024
continuum relaxed around 4d hole: beta 1.9447
exchange factor 2/3: 4d energy -27.49 eV, beta 1.7191
4d spin-orbit splitting 1.156 eV
  beta at energy -/+ half splitting 1.6614 / 1.6982
mean 4d radius 1.0464 bohr, photon momentum x radius 0.0258
rough mean free path 0.6 nm, path 1.0 nm
  unscattered fraction 0.189
  beta if scattered part is isotropic 0.317
all good
```
